# Yukawa Recoil Spectrum and Its Moments in the First Born Approximation: a numerical check

```python
"""Recoil spectrum of a Yukawa potential in first Born approximation.

Result under test, for V(r) = (C/r) exp(-r/a) and a free target at rest:
    dsigma/dT = B / (T + Ts)^2,   0 <= T <= Tm
    B = 2 pi C^2/(M2 v^2),  Ts = hbar^2/(2 M2 a^2),  Tm = 2 mu^2 v^2/M2
and its closed-form moments S_n = integral of T^n dsigma, n = 0, 1, 2.
T: recoil energy; M1, M2: projectile and target mass; mu: reduced mass;
v: projectile speed; a: screening length; eta = C/(hbar v).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import digamma, k0, loggamma, spherical_jn, spherical_yn


def closed_moments(B, Ts, upper):
    """S0, S1, S2 of B/(T+Ts)^2 between T = 0 and T = upper."""
    log_term = np.log1p(upper / Ts)
    s0 = B * upper / (Ts * (upper + Ts))
    s1 = B * (log_term - upper / (upper + Ts))
    s2 = B * (upper + upper * Ts / (upper + Ts) - 2 * Ts * log_term)
    return np.array([s0, s1, s2])


# ---- Test: Fourier integral and collision kinematics against closed forms
m1, m2, speed, hbar, strength, screen = 1.0, 3.0, 1.7, 0.6, 0.4, 0.9
mu = m1 * m2 / (m1 + m2)
k_rel = mu * speed / hbar
node, weight = np.polynomial.legendre.leggauss(200)
radius = 20 * screen * (node + 1)
radius_weight = 20 * screen * weight


def born_amplitude(q):
    """-(mu/(2 pi hbar^2)) times the 3D Fourier integral of V."""
    angular = np.cos(q * np.outer(radius, node)) @ weight
    potential = strength * np.exp(-radius / screen) / radius
    volume = 2 * np.pi * np.sum(radius_weight * radius**2 * potential * angular)
    return -mu / (2 * np.pi * hbar**2) * volume


B_test = 2 * np.pi * strength**2 / (m2 * speed**2)
Ts_test = hbar**2 / (2 * m2 * screen**2)
Tm_test = 2 * mu**2 * speed**2 / m2
v_cm = m1 * speed / (m1 + m2)
x60, w60 = np.polynomial.legendre.leggauss(60)
for lowest_cos in (-1.0, 0.2, 0.8):
    cosine = lowest_cos + (1 - lowest_cos) * (x60 + 1) / 2
    cos_weight = w60 * (1 - lowest_cos) / 2
    sine = np.sqrt(1 - cosine**2)
    q_values = k_rel * np.hypot(cosine - 1, sine)
    amplitude = np.array([born_amplitude(q) for q in q_values])
    v_along = v_cm + (speed - v_cm) * cosine
    v_across = (speed - v_cm) * sine
    loss = 0.5 * m1 * (speed**2 - v_along**2 - v_across**2)
    direct = [2 * np.pi * np.sum(cos_weight * amplitude**2 * loss**n)
              for n in range(3)]
    upper_T = Tm_test * (1 - lowest_cos) / 2
    assert np.allclose(direct, closed_moments(B_test, Ts_test, upper_T),
                       rtol=1e-6)

# ---- Test: Poisson collisions in a layer give variance (count/S0)*S2
rng = np.random.default_rng(7)
layers, mean_count, top = 200000, 3.0, 5.0
counts = rng.poisson(mean_count, layers)
trial = top * rng.random(5000000)
sample = trial[rng.random(trial.size) < 1 / (1 + trial)**2]
assert sample.size > counts.sum()
owner = np.repeat(np.arange(layers), counts)
layer_loss = np.bincount(owner, weights=sample[:owner.size], minlength=layers)
mom = closed_moments(1.0, 1.0, top)
assert abs(layer_loss.mean() / (mean_count * mom[1] / mom[0]) - 1) < 0.01
assert abs(layer_loss.var() / (mean_count * mom[2] / mom[0]) - 1) < 0.02

# ---- Test: energy given to a bound atom (oscillator, hbar = M = omega = 1)
size, level, kick = 90, 2, 1.3
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
kick_matrix = expm(1j * kick * (ladder + ladder.T) / np.sqrt(2))
probability = abs(kick_matrix[:, level])**2
gain = np.arange(size) - level
free_T = kick**2 / 2
p_squared = level + 0.5
assert abs(probability @ gain - free_T) < 1e-8
assert abs(probability @ gain**2 - free_T**2 - 2 * free_T * p_squared) < 1e-7

# ---- Worked example: round parameters, energies in eV, lengths in nm
Z1, Z2, A1, A2 = 1, 3, 1.0, 7.0
E, a_nm, density, thickness = 250e3, 0.03, 20.0, 100.0
E_displace, motion_energy, core_fm, electronic = 25.0, 0.1, 3.5, 100.0
amu = const.physical_constants["atomic mass constant"][0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def example_parameters(charge, mass, length_nm):
    """B (eV nm^2), Ts (eV), Tm (eV) for one target species."""
    B = np.pi * (Z1 * charge * coulomb)**2 * A1 / (mass * E)
    Ts = const.hbar**2 / (2 * mass * amu * (length_nm * 1e-9)**2) / const.e
    Tm = 4 * A1 * mass / (A1 + mass)**2 * E
    return B, Ts, Tm


B, Ts, Tm = example_parameters(Z2, A2, a_nm)
S0, S1, S2 = closed_moments(B, Ts, Tm)
v = np.sqrt(2 * E * const.e / (A1 * amu))
eta = Z1 * Z2 * coulomb * 1e-9 * const.e / (const.hbar * v)
k_example = A1 * A2 / (A1 + A2) * amu * v / const.hbar
ka = k_example * a_nm * 1e-9


# ---- Test: numerical partial waves (hbar = mu = k = 1) against Born
def partial_wave_phases(etas, length, l_max):
    """Phases of V = eta exp(-r/length)/r by the ratio form of Numerov."""
    step = 0.05
    last = int(14 * length / step)
    ell = np.arange(l_max + 1)
    barrier = (ell * (ell + 1.0))[None, :]
    etas = np.asarray(etas)[:, None]

    def numerov_term(r):
        potential = etas * np.exp(-r / length) / r
        return step**2 / 12 * (barrier / r**2 + 2 * potential - 1)

    inverse = np.zeros((len(etas), l_max + 1))
    for n in range(1, last + 1):
        t = numerov_term(n * step)
        ratio = (2 + 10 * t) / (1 - t) - inverse
        # waves with l > 0 start deep inside their centrifugal barrier;
        # the s wave has none, and its start at r = 0 is approximate
        inverse = np.where(t < 0.2, 1 / ratio, 0.0)
    r0, r1 = last * step, (last + 1) * step
    psi_ratio = ratio * (1 - t) / (1 - numerov_term(r1))
    j0, j1 = r0 * spherical_jn(ell, r0), r1 * spherical_jn(ell, r1)
    y0, y1 = r0 * spherical_yn(ell, r0), r1 * spherical_yn(ell, r1)
    return np.arctan((j1 - psi_ratio * j0) / (y1 - psi_ratio * y0))


def second_moment_ratio(s_matrix, coupling):
    """Integral of (1-cos)^2 |f|^2 over angle, divided by Rutherford's."""
    ell = np.arange(len(s_matrix) - 1)
    before = np.concatenate(([0], s_matrix[:-2]))
    coefficient = ((2 * ell + 1) * s_matrix[:-1] - ell * before
                   - (ell + 1) * s_matrix[1:]) / 2j
    return np.sum(abs(coefficient)**2 / (2 * ell + 1)) / coupling**2


def first_moment_shift(coupling):
    """Decrease of S1/B caused by all higher Born terms, for ka >> 1 and eta."""
    return 2 * (digamma(1 + 1j * coupling).real + np.euler_gamma)


def total_ratio(coupling):
    """Eikonal S0 divided by Born S0."""
    value = quad(lambda b: b * np.sin(coupling * k0(b))**2, 0, 30,
                 points=[0.01, 0.1, 1, 5], limit=300)[0]
    return 2 * value / coupling**2


range_test, weak = 80.0, 0.1
phases = partial_wave_phases([eta, -eta, weak, -weak], range_test, 880)
ell = np.arange(881)
born_test = closed_moments(1.0, 1 / (4 * range_test**2), 1.0)
wave_results = []
for pair, coupling in ((phases[:2], eta), (phases[2:], weak)):
    # the mean over both signs removes the odd term of order eta/(ka)
    first = np.mean([2 * np.sum(ell[1:] * np.sin(d[:-1] - d[1:])**2)
                     for d in pair]) / coupling**2
    second = np.mean([second_moment_ratio(np.exp(2j * d), coupling)
                      for d in pair])
    total = np.mean([np.sum((2 * ell + 1) * np.sin(d)**2)
                     for d in pair]) / (coupling * range_test)**2
    wave_results.append((first, second, total))
    assert abs(born_test[1] - first - first_moment_shift(coupling)) < 0.03
    assert abs(second - born_test[2]) < 0.01
    assert abs(total - total_ratio(coupling)) < 0.01
assert abs(wave_results[1][0] / born_test[1] - 1) < 0.01

# ---- Effects left out of the model, for the example's numbers
shift = first_moment_shift(eta)
S1_corrected = S1 - B * shift
S1_double_a = closed_moments(*example_parameters(Z2, A2, 2 * a_nm))[1]
motion_share = 2 * motion_energy * S1 / S2
coulomb_s = np.exp(2j * loggamma(np.arange(3000) + 1 + 1j * eta).imag)
assert abs(second_moment_ratio(coulomb_s, eta) - 1) < 1e-4
rho = k_example * core_fm * 1e-15
core_phase = -float(mp.atan(mp.coulombf(0, eta, rho) / mp.coulombg(0, eta, rho)))
core_s = coulomb_s.copy()
core_s[0] *= np.exp(2j * core_phase)
core_change = second_moment_ratio(core_s, eta) - 1
oxygen = closed_moments(*example_parameters(8, 16.0, a_nm))
niobium = closed_moments(*example_parameters(41, 93.0, a_nm))
all_sites = np.array([S0, S1, S2]) + 3 * oxygen + niobium

# ---- Layer results
areal = density * thickness
soft = closed_moments(B, Ts, E_displace)
very_soft = closed_moments(B, Ts, motion_energy)
layer_mean, layer_sd = areal * S1, np.sqrt(areal * S2)

print(f"proton energy E = {E/1e3:.0f} keV")
print(f"charges Z1, Z2 = {Z1}, {Z2}; masses = {A1:.0f}, {A2:.0f} u")
print(f"screening length a = {a_nm:.3f} nm")
print(f"target density = {density:.0f} atoms/nm^3")
print(f"layer thickness = {thickness:.0f} nm")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"C = {Z1*Z2*coulomb:.4f} eV nm")
print(f"v/c = {v/const.c:.5f}")
print(f"eta = C/(hbar v) = {eta:.4f}")
print(f"k a = {ka:.1f}")
print(f"B = {B:.4e} eV nm^2")
print(f"Ts = {Ts*1e3:.4f} meV")
print(f"Tm = {Tm/1e3:.3f} keV")
print(f"Tm/Ts = {Tm/Ts:.4e}")
print(f"ln(1+Tm/Ts) = {np.log1p(Tm/Ts):.4f}")
print(f"S0 = {S0:.4e} nm^2")
print(f"S1 = {S1:.4e} eV nm^2 = {S1*1e-14:.4e} eV cm^2")
print(f"S2 = {S2:.4f} eV^2 nm^2 = {S2*1e-14:.4e} eV^2 cm^2")
print(f"S1/B = {S1/B:.4f}; S2/(B Tm) = {S2/(B*Tm):.6f}")
print(f"mean recoil S1/S0 = {S1/S0*1e3:.2f} meV")
print(f"rms recoil sqrt(S2/S0) = {np.sqrt(S2/S0):.2f} eV")
print(f"nuclear loss rate = {density*S1:.4e} eV/nm")
print(f"collisions in layer (Born) = {areal*S0:.2f}")
print(f"layer mean nuclear loss = {layer_mean:.3f} eV")
print(f"layer standard deviation of nuclear loss = {layer_sd:.2f} eV")
print(f"standard deviation/mean = {layer_sd/layer_mean:.1f}")
print(f"rough displacement energy = {E_displace:.0f} eV")
print(f"recoils above it per ion in layer = {areal*(S0-soft[0]):.3e}")
print(f"share of S1 from above it = {100*(1-soft[1]/S1):.1f} %")
print(f"share of S2 from below it = {100*soft[2]/S2:.4f} %")
print(f"higher Born: drop of S1/B = {shift:.4f}")
print(f"higher Born: S1 corrected = {S1_corrected:.4e} eV nm^2")
print(f"higher Born: change of S1 = {100*(S1_corrected/S1-1):.2f} %")
print(f"higher Born: S0 eikonal/Born = {total_ratio(eta):.4f}")
print(f"partial waves at k a = {range_test:.0f}, mean over both signs of same eta:")
print(f"  S1/B = {wave_results[0][0]:.4f}, Born {born_test[1]:.4f}")
print(f"  S2/(B Tm) = {wave_results[0][1]:.4f}, Born {born_test[2]:.4f}")
print(f"  S0 exact/Born limit = {wave_results[0][2]:.4f}")
print(f"partial waves, mean over eta = +/-{weak}: S1/B = {wave_results[1][0]:.4f}")
print(f"doubling a changes S1 by {100*(S1_double_a/S1-1):.2f} %")
print(f"assumed <p_q^2>/M2 of bound atom (p_q along momentum transfer) = {motion_energy:.1f} eV")
print(f"bound-atom motion adds to S2 = {100*motion_share:.5f} %")
print(f"collisions with T below {motion_energy} eV = {100*very_soft[0]/S0:.1f} %")
print(f"hard-core radius = {core_fm:.1f} fm; phase = {core_phase:.4f} rad")
print(f"hard core changes S2 by {100*core_change:.2f} %")
print(f"rough electronic stopping = {electronic:.0f} eV/nm")
print(f"energy lost in layer/E = {100*electronic*thickness/E:.1f} %")
print(f"electronic/nuclear (this species) = {electronic/(density*S1):.2e}")
print(f"Li share of all-site S1 (same a, Born) = {100*S1/all_sites[1]:.1f} %")
print(f"Li share of all-site S2 (same a, Born) = {100*S2/all_sites[2]:.1f} %")
print("tests ok")
```

Output:

```
proton energy E = 250 keV
charges Z1, Z2 = 1, 3; masses = 1, 7 u
screening length a = 0.030 nm
target density = 20 atoms/nm^3
layer thickness = 100 nm
e^2/(4 pi eps0) = 1.43996 eV nm
C = 4.3199 eV nm
v/c = 0.02317
eta = C/(hbar v) = 0.9449
k a = 2870.9
B = 3.3501e-05 eV nm^2
Ts = 3.3176 meV
Tm = 109.375 keV
Tm/Ts = 3.2968e+07
ln(1+Tm/Ts) = 17.3111
S0 = 1.0098e-02 nm^2
S1 = 5.4644e-04 eV nm^2 = 5.4644e-18 eV cm^2
S2 = 3.6642 eV^2 nm^2 = 3.6642e-14 eV^2 cm^2
S1/B = 16.3111; S2/(B Tm) = 0.999999
mean recoil S1/S0 = 54.11 meV
rms recoil sqrt(S2/S0) = 19.05 eV
nuclear loss rate = 1.0929e-02 eV/nm
collisions in layer (Born) = 20.20
layer mean nuclear loss = 1.093 eV
layer standard deviation of nuclear loss = 85.61 eV
standard deviation/mean = 78.3
rough displacement energy = 25 eV
recoils above it per ion in layer = 2.679e-03
share of S1 from above it = 51.4 %
share of S2 from below it = 0.0228 %
higher Born: drop of S1/B = 1.2551
higher Born: S1 corrected = 5.0439e-04 eV nm^2
higher Born: change of S1 = -7.69 %
higher Born: S0 eikonal/Born = 0.6511
partial waves at k a = 80, mean over both signs of same eta:
  S1/B = 7.9006, Born 9.1504
  S2/(B Tm) = 0.9928, Born 0.9992
  S0 exact/Born limit = 0.6511
partial waves, mean over eta = +/-0.1: S1/B = 9.1250
doubling a changes S1 by 8.50 %
assumed <p_q^2>/M2 of bound atom (p_q along momentum transfer) = 0.1 eV
bound-atom motion adds to S2 = 0.00298 %
collisions with T below 0.1 eV = 96.8 %
hard-core radius = 3.5 fm; phase = -0.0161 rad
hard core changes S2 by 2.80 %
rough electronic stopping = 100 eV/nm
energy lost in layer/E = 4.0 %
electronic/nuclear (this species) = 9.15e+03
Li share of all-site S1 (same a, Born) = 4.1 %
Li share of all-site S2 (same a, Born) = 14.1 %
tests ok
```
